**Auger energy and the Chung–Jenkins estimate for Ru**

The program evaluates $K=I_i-I_j-I_k-U_{jk}$, where $K$ is the Auger kinetic energy, $I_a$ the ionization energy of shell $a$, and $U_{jk}$ the effective repulsion of the final holes. It treats free Ru and Rh atoms in nonrelativistic, spherical Kohn–Sham theory with local exchange. It asserts that $K$ and $U$ from total energies agree with values integrated from orbital energies at fractional occupation. It also asserts hydrogenic limits, the virial ratio, the nearly quadratic growth of relaxation, and the ordering of the static hole potentials with hole depth. Further assertions cover the lowering of the estimate by an added valence electron, the reduction of $U$ by screening, and the failure of the average for a 2p–3d pair. For two 3d holes the output gives $U=34.8$ eV, against estimates of 41.8 eV with Rh$^+$ and 28.3 eV with neutral Rh. For the 2p–3d pair the average is 66.5 eV too high, while the outer-level shift alone is 2.2 eV too low.

## Verification by program

```python
"""Auger energy, effective hole-hole repulsion and the Chung-Jenkins estimate.

Result under test, for initial hole i and final holes j, k:
    K = I_i - I_j - I_k - U_jk,
    U_jk = E(jk) - E(j) - E(k) + E(0),
    U_jk ~ half the sum of the Z -> Z+1 shifts of I_j and I_k.
K: Auger kinetic energy; I: ionization energy; E: total energy with holes.
Model: free Ru and Rh atoms, nonrelativistic spherical Kohn-Sham theory,
spin restricted, local Dirac exchange, no correlation. Internal unit: hartree.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.special import eval_legendre, roots_jacobi

EV = physical_constants["Hartree energy in eV"][0]

# Radial Gauss-Lobatto grid; radial functions vanish at both ends.
ORDER, SCALE, RMAX = 80, 1.0, 30.0
x = np.concatenate(([-1.0], roots_jacobi(ORDER - 1, 1, 1)[0], [1.0]))
leg = eval_legendre(ORDER, x)
weight = 2 / (ORDER * (ORDER + 1) * leg**2)
gap = x[:, None] - x[None, :]
np.fill_diagonal(gap, 1.0)
deriv = leg[:, None] / leg[None, :] / gap
np.fill_diagonal(deriv, 0.0)
deriv[0, 0] = -ORDER * (ORDER + 1) / 4
deriv[-1, -1] = ORDER * (ORDER + 1) / 4
alpha = 2 * SCALE / RMAX
r_full = SCALE * (1 + x) / (1 - x + alpha)
jac = SCALE * (2 + alpha) / (1 - x + alpha)**2
stiff = (deriv.T @ ((weight / jac)[:, None] * deriv))[1:-1, 1:-1]
r = r_full[1:-1]
measure = (weight * jac)[1:-1]
poisson = np.linalg.inv(stiff)
root = np.sqrt(measure)
KINETIC = [0.5 * stiff / np.outer(root, root)
           + np.diag(l * (l + 1) / (2 * r**2)) for l in range(3)]


def hartree_potential(charge):
    """Potential of a spherical charge given as electrons per grid point."""
    return charge.sum() / RMAX + (poisson @ (charge / r)) / r


def density(charge):
    return charge / (4 * np.pi * r**2 * measure)


def screening(charge):
    exchange = -(3 * density(charge) / np.pi)**(1 / 3)
    return hartree_potential(charge) + exchange


def shell_l(shell):
    return "spd".index(shell[1])


def energy_parts(Z, orbitals, occ):
    """Kinetic and potential energy of given orbitals and occupations."""
    charge = sum(f * orbitals[s]**2 for s, f in occ.items())
    kinetic = sum(f * orbitals[s] @ KINETIC[shell_l(s)] @ orbitals[s]
                  for s, f in occ.items())
    coulomb = 0.5 * charge @ hartree_potential(charge)
    exchange = -0.75 * (3 / np.pi)**(1 / 3) * np.sum(
        4 * np.pi * r**2 * measure * density(charge)**(4 / 3))
    return kinetic, coulomb + exchange - Z * np.sum(charge / r)


RU = {"1s": 2, "2s": 2, "2p": 6, "3s": 2, "3p": 6, "3d": 10,
      "4s": 2, "4p": 6, "4d": 7, "5s": 1}
cache = {}
guess = [(44 - 1 - 43 / (1 + 4 * r)**2) / r]


def occupation(changes):
    return {s: f + changes.get(s, 0) for s, f in RU.items()}


def solve(Z, changes):
    """Self-consistent atom; changes are relative to the Ru configuration."""
    key = (Z, tuple(sorted(changes.items())))
    if key in cache:
        return cache[key]
    occ = occupation(changes)
    screen = guess[0].copy()
    for _ in range(300):
        levels = [np.linalg.eigh(t + np.diag(screen - Z / r)) for t in KINETIC]
        orbitals, eps = {}, {}
        for s in occ:
            l = shell_l(s)
            index = int(s[0]) - l - 1
            eps[s] = levels[l][0][index]
            orbitals[s] = levels[l][1][:, index]
        charge = sum(f * orbitals[s]**2 for s, f in occ.items())
        change = screening(charge) - screen
        if np.max(np.abs(r * change)) < 1e-6:
            break
        screen += 0.35 * change
    else:
        raise AssertionError("self-consistency not reached")
    guess[0] = screen.copy()
    kinetic, potential = energy_parts(Z, orbitals, occ)
    cache[key] = (kinetic + potential, eps, orbitals, kinetic, potential)
    return cache[key]


def energy(Z, **unused):
    raise NotImplementedError


def total(Z, changes):
    return solve(Z, changes)[0] * EV


def ionization(Z, shell, extra_d=0):
    """Removal energy in eV; extra_d counts 4d electrons added to 4d7."""
    base = {"4d": extra_d} if extra_d else {}
    return total(Z, {**base, shell: -1}) - total(Z, base)


def ionization_from_levels(shell, already_removed=0):
    """Integrate minus the orbital energy while one electron is removed."""
    nodes = 0.5 + np.array([-0.5, 0.5]) / np.sqrt(3)
    return -EV * np.mean([solve(44, {shell: -already_removed - t})[1][shell]
                          for t in nodes])


# Hydrogenic check of the grid and of the Coulomb integral.
hyd_e, hyd_c = np.linalg.eigh(KINETIC[0] - np.diag(44 / r))
hyd_q = hyd_c[:, 0]**2
assert abs(hyd_e[0] + 44**2 / 2) < 1e-5
assert abs(hyd_q @ hartree_potential(hyd_q) - 5 * 44 / 8) < 1e-5

ground = solve(44, {})
E0 = total(44, {})
virial = -ground[4] / ground[3]
assert abs(virial - 2) < 1e-5

# Exact Auger energy and effective repulsion for 2p -> 3d 3d.
I2p, I3d = ionization(44, "2p"), ionization(44, "3d")
E_dd = total(44, {"3d": -2})
K = total(44, {"2p": -1}) - E_dd
U = E_dd - 2 * total(44, {"3d": -1}) + E0
I3d_second = E_dd - total(44, {"3d": -1})
lev_2p = ionization_from_levels("2p")
lev_3d = ionization_from_levels("3d")
lev_3d_second = ionization_from_levels("3d", 1)
K_levels = lev_2p - lev_3d - lev_3d_second
U_levels = lev_3d_second - lev_3d
assert abs(K_levels - K) < 0.05
assert abs(U_levels - U) < 0.05

# Frozen-orbital repulsion and relaxation.
orb = ground[2]
frozen = [EV * sum(energy_parts(44, orb, occupation({"3d": -n})))
          for n in range(3)]
F = frozen[2] - 2 * frozen[1] + frozen[0]
R1 = frozen[1] - total(44, {"3d": -1})
R2 = frozen[2] - E_dd
assert R1 > 0 and abs(R2 / R1 - 4) < 0.4

# Static hole potential compared with that of one added proton.
q3d = orb["3d"]**2
proton = EV * np.sum(q3d / r)
F0 = {s: EV * q3d @ hartree_potential(orb[s]**2) for s in ("1s", "2p", "3d")}
assert proton > F0["1s"] > F0["2p"] > F0["3d"]

# Free ion: Z+1 cation (matched count) and neutral Z+1 atom.
I3d_cation, I3d_neutral = ionization(45, "3d"), ionization(45, "3d", 1)
U_cation, U_neutral = I3d_cation - I3d, I3d_neutral - I3d
K_cation = I2p - I3d - I3d_cation
K_neutral = I2p - I3d - I3d_neutral
assert U_neutral < U_cation

# Screened holes: each hole brings one 4d electron from a common reservoir.
one_screened = total(44, {"3d": -1, "4d": 1})
U_screened = total(44, {"3d": -2, "4d": 2}) - 2 * one_screened + E0
U_screened_est = (total(45, {"3d": -1, "4d": 2}) - total(45, {"4d": 1})
                  - one_screened + E0)
assert U_screened < U

# Unlike shells: one 2p and one 3d hole.
U_pd = (total(44, {"2p": -1, "3d": -1}) - total(44, {"2p": -1})
        - total(44, {"3d": -1}) + E0)
shift_2p = ionization(45, "2p") - I2p
U_pd_average = 0.5 * (shift_2p + U_cation)
assert abs(U_pd_average - U_pd) > 3 * abs(U_cation - U_pd)
assert abs(U_pd_average / U_pd - 1) > abs(U_cation / U - 1)


def show(label, value, unit="eV", digits=2):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


print("Free Ru atom 4d7 5s1; local exchange, nonrelativistic")
show("Number of electrons in Ru", sum(RU.values()), "", 0)
show("Virial ratio -V/T", virial, "", 7)
show("I(2p), Ru", I2p)
show("I(3d), Ru", I3d)
show("I(3d) with one 3d hole present", I3d_second)
show("Auger energy K(2p;3d,3d), total energies", K)
show("Auger energy K, from orbital energies", K_levels)
show("Auger energy without hole repulsion", I2p - 2 * I3d)
show("U(3d,3d), total energies", U)
show("U(3d,3d), from orbital energies", U_levels)
show("Frozen repulsion F(3d,3d)", F)
show("  Coulomb part F0(3d,3d)", F0["3d"])
show("  exchange part", F - F0["3d"])
show("Relaxation energy, one 3d hole", R1)
show("Relaxation energy, two 3d holes", R2)
show("Ratio of relaxation energies", R2 / R1, "", 3)
show("Relaxation part of U, R2 - 2 R1", R2 - 2 * R1)
show("Static proton attraction <1/r> of 3d", proton)
for s in ("1s", "2p", "3d"):
    show(f"F0({s},3d)", F0[s])
    show(f"  fraction of proton attraction, {s} hole", F0[s] / proton, "", 3)
show("I(3d), Rh+ 4d7 5s1", I3d_cation)
show("I(3d), neutral Rh 4d8 5s1", I3d_neutral)
show("Estimated U(3d,3d), Rh+", U_cation)
show("  error against U of free ion", U_cation - U)
show("Estimated U(3d,3d), neutral Rh", U_neutral)
show("  error against U of free ion", U_neutral - U)
show("Chung-Jenkins K, Rh+", K_cation)
show("Chung-Jenkins K, neutral Rh", K_neutral)
show("U(3d,3d), screened holes", U_screened)
show("Estimated U(3d,3d), screened holes", U_screened_est)
show("  error for screened holes", U_screened_est - U_screened)
show("U(2p,3d), free ion", U_pd)
show("Shift of I(2p), Ru to Rh+", shift_2p)
show("Shift of I(3d), Ru to Rh+", U_cation)
show("Average estimate of U(2p,3d)", U_pd_average)
show("  error of average", U_pd_average - U_pd)
show("  error of outer-level shift alone", U_cation - U_pd)
print("tests ok")
```

Running it gives:

```
Free Ru atom 4d7 5s1; local exchange, nonrelativistic
Number of electrons in Ru: 44
Virial ratio -V/T: 2.0000000
I(2p), Ru: 2838.96 eV
I(3d), Ru: 292.02 eV
I(3d) with one 3d hole present: 326.85 eV
Auger energy K(2p;3d,3d), total energies: 2220.09 eV
Auger energy K, from orbital energies: 2220.09 eV
Auger energy without hole repulsion: 2254.92 eV
U(3d,3d), total energies: 34.83 eV
U(3d,3d), from orbital energies: 34.83 eV
Frozen repulsion F(3d,3d): 63.24 eV
  Coulomb part F0(3d,3d): 64.49 eV
  exchange part: -1.25 eV
Relaxation energy, one 3d hole: 15.51 eV
Relaxation energy, two 3d holes: 59.42 eV
Ratio of relaxation energies: 3.832
Relaxation part of U, R2 - 2 R1: 28.41 eV
Static proton attraction <1/r> of 3d: 86.86 eV
F0(1s,3d): 86.84 eV
  fraction of proton attraction, 1s hole: 1.000
F0(2p,3d): 84.76 eV
  fraction of proton attraction, 2p hole: 0.976
F0(3d,3d): 64.49 eV
  fraction of proton attraction, 3d hole: 0.742
I(3d), Rh+ 4d7 5s1: 333.81 eV
I(3d), neutral Rh 4d8 5s1: 320.34 eV
Estimated U(3d,3d), Rh+: 41.79 eV
  error against U of free ion: 6.96 eV
Estimated U(3d,3d), neutral Rh: 28.32 eV
  error against U of free ion: -6.51 eV
Chung-Jenkins K, Rh+: 2213.13 eV
Chung-Jenkins K, neutral Rh: 2226.60 eV
U(3d,3d), screened holes: 20.14 eV
Estimated U(3d,3d), screened holes: 27.28 eV
  error for screened holes: 7.15 eV
U(2p,3d), free ion: 44.00 eV
Shift of I(2p), Ru to Rh+: 179.15 eV
Shift of I(3d), Ru to Rh+: 41.79 eV
Average estimate of U(2p,3d): 110.47 eV
  error of average: 66.47 eV
  error of outer-level shift alone: -2.21 eV
tests ok
```
